**Coverage jump and square-root edge motion of an adlayer below Tc**

The program examines a dense adlayer facing bare surface, whose edge moves as s = λ√(D0 t) while the coverage jumps from θ_d to θ_g. Here D0 is the diffusion coefficient at zero coverage, w = 4Tc/T measures the attraction, and g is the lowering of the hop barrier from empty to full layer in units of kT. It integrates mean-field hopping equations row by row and asserts that the side coverages approach the binodal, that the time exponent is 0.5 within 0.02, and that λ agrees within 2% with a separately solved similarity problem. Further assertions cover the microscopic flux behind D(θ), the error-function solution for constant D, the reversal of g, and the retreat of a less dense layer. For the example at 900 K the output gives a jump of 0.683, λ = 0.196 and a displacement of 9.7 μm after 100 s. At 1400 K, above Tc, the square-root motion remains, but the coverage drop over twelve rows decays. Replacing the mean-field binodal by the exact square-lattice one, with D(θ) unchanged, reduces the displacement after 100 s to 2.3 μm.

## Numerical check

```python
"""
Result under test: below the critical temperature Tc a dense adlayer facing
bare surface keeps a coverage jump theta_d -> theta_g (the binodal values),
while its edge moves as s = lam*sqrt(D0*t); lam can have either sign.
Symbols: theta coverage; w = 4*Tc/T attraction in kT; g = lowering of the hop
barrier from empty to full layer, in kT; D0 = diffusion coefficient at zero
coverage; F = -(D/D0)*dtheta/deta with eta = x/sqrt(D0*t).
Lattice runs use the row spacing as length and 1/(bare hop rate) as time.
"""
import math
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import odeint
from scipy.optimize import brentq
from scipy.special import erf, erfc


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- microscopic row model ----------
def row_flux(theta, w, g):
    """Net hops between neighbouring rows, mean-field detailed balance."""
    padded = np.concatenate(([theta[0]], theta, [theta[-1]]))
    site = np.exp(-(w / 4) * (2 * theta + padded[:-2] + padded[2:]))
    saddle = np.exp(0.5 * (w + g) * (theta[:-1] + theta[1:]))
    right = theta[:-1] * (1 - theta[1:]) * site[:-1]
    left = theta[1:] * (1 - theta[:-1]) * site[1:]
    return saddle * (right - left)


def row_rates(theta, t, w, g):
    flux = row_flux(theta, w, g)
    rate = np.zeros_like(theta)
    rate[:-1] -= flux
    rate[1:] += flux
    return rate


N_LEFT, N_RIGHT, OFFSET = 2800, 1100, 6
TIMES = np.array([0.0, 2500.0, 10000.0, 40000.0])


def run_rows(theta_left, w, g):
    start = np.concatenate((np.full(N_LEFT, theta_left), np.zeros(N_RIGHT)))
    out = odeint(row_rates, start, TIMES, args=(w, g), ml=2, mu=2,
                 rtol=1e-6, atol=1e-8, mxstep=200000)
    assert abs(out[-1, 0] - theta_left) < 1e-3 and abs(out[-1, -1]) < 1e-3
    assert np.allclose(out.sum(axis=1), start.sum(), atol=0.05)
    return [edge_data(profile, w) for profile in out[1:]]


def edge_data(theta, w):
    """Edge position (theta = 1/2), coverages and mu OFFSET rows to each side."""
    i = int(np.argmax(theta < 0.5))
    l0, l1 = (math.log(v / (1 - v)) for v in (theta[i - 1], theta[i]))
    s = (i - 1) + l0 / (l0 - l1) - N_LEFT + 0.5
    rows = np.arange(i - 12, i + 13)
    x = rows - N_LEFT + 0.5
    th = theta[rows]
    mu = np.log(th / (1 - th)) - (w / 4) * (
        2 * th + theta[rows - 1] + theta[rows + 1])
    sides = [s - OFFSET, s + OFFSET]
    return s, np.interp(sides, x, th), np.interp(sides, x, mu)


# ---------- sharp-edge similarity problem ----------
def make_diffusion(w, g):
    return lambda th: (1 - w * th * (1 - th)) * math.exp(g * th)


def side_flux(lam, th_edge, th_far, diff, direction):
    """F at the edge such that the coverage reaches th_far far away."""
    d_max = max(diff(th_edge), diff(th_far))
    end = lam + direction * 8 * math.sqrt(d_max)

    def slope(y, eta):
        grad = -y[1] / diff(y[0])
        return (grad, 0.5 * eta * grad)

    def miss(f_edge):
        sol = odeint(slope, (th_edge, f_edge), [lam, end],
                     rtol=1e-9, atol=1e-11, mxstep=5000)
        return sol[-1, 0] - th_far

    top = 3 * abs(th_far - th_edge) * math.sqrt(d_max)
    return brentq(miss, 0.0, top, xtol=1e-11)


def balance(lam, th_d, th_g, th_left, diff_d, diff_g):
    return (side_flux(lam, th_d, th_left, diff_d, -1)
            - side_flux(lam, th_g, 0.0, diff_g, +1) - (th_d - th_g) * lam / 2)


def edge_constant(*args):
    return brentq(balance, -0.6, 0.6, args=args, xtol=1e-9)


# ---------- example parameters (round, rough) ----------
T_c, T = 1100.0, 900.0
a_nm, attempt = 0.27, 1e13
barrier, lowering = 0.80, 0.15
kT = k_B * T / q_e
w, g = 4 * T_c / T, lowering / kT
diff = make_diffusion(w, g)
m = brentq(lambda y: y - math.tanh(w * y / 4), 0.05, 1.0)
th_d, th_g = (1 + m) / 2, (1 - m) / 2
spin = math.sqrt(1 - 4 / w) / 2

# D(theta) against the microscopic flux on a weak coverage ramp
for th0 in (0.1, 0.5, 0.95):
    ramp = th0 - 1e-5 * (np.arange(12) - 5.5)
    measured = row_flux(ramp, w, g)[5] / 1e-5
    assert abs(measured / diff(th0) - 1) < 1e-3
assert diff(0.5) < 0 < diff(th_d)

# similarity solver against the error-function solution for constant D
dd, dg = 2.0, 0.7


def constant_balance(lam):
    u, v = lam / (2 * math.sqrt(dd)), lam / (2 * math.sqrt(dg))
    dense = 0.2 * math.sqrt(dd / math.pi) * math.exp(-u * u) / (1 + erf(u))
    dilute = 0.2 * math.sqrt(dg / math.pi) * math.exp(-v * v) / erfc(v)
    return dense - dilute - 0.3 * lam


lam_erf = brentq(constant_balance, -0.6, 0.6)
lam_ode = edge_constant(0.8, 0.2, 1.0, lambda th: dd, lambda th: dg)
assert abs(lam_erf - lam_ode) < 1e-5

lam = edge_constant(th_d, th_g, 1.0, diff, diff)
scan = [balance(v, th_d, th_g, 1.0, diff, diff) for v in np.linspace(-.5, .5, 7)]
assert np.all(np.diff(scan) < 0)
f_d = side_flux(lam, th_d, 1.0, diff, -1)
f_g = side_flux(lam, th_g, 0.0, diff, +1)

# particle-hole mirror: opposite barrier trend makes the edge retreat
diff_m = make_diffusion(w, -g)
lam_mirror = edge_constant(th_d, th_g, 1.0, diff_m, diff_m)
assert abs(lam_mirror + math.exp(-g / 2) * lam) < 1e-5

# initial coverage for which the edge stands still
f_g0 = side_flux(0.0, th_g, 0.0, diff, +1)
th_still = brentq(lambda v: side_flux(0.0, th_d, v, diff, -1) - f_g0,
                  th_d + 1e-3, 1.0, xtol=1e-8)
th_low = 0.86
assert th_d < th_low < th_still
lam_low = edge_constant(th_d, th_g, th_low, diff, diff)

# ---------- row runs: no binodal and no square-root law put in ----------
cold = run_rows(1.0, w, g)
s = [r[0] for r in cold]
exponent = math.log((s[2] - s[1]) / (s[1] - s[0])) / math.log(4)
lam_rows = (s[2] - s[1]) / (math.sqrt(TIMES[3]) - math.sqrt(TIMES[2]))
assert abs(exponent - 0.5) < 0.02
assert abs(lam_rows / lam - 1) < 0.02
# side coverages approach their limits as t^(-1/2): remove that term
limit = 2 * cold[2][1] - cold[1][1]
assert abs(limit[0] - th_d) < 0.003 and abs(limit[1] - th_g) < 0.003
mu_drop = [r[2][0] - r[2][1] for r in cold]
assert abs(mu_drop[1] / mu_drop[2] - 2) < 0.2

low = run_rows(th_low, w, g)
lam_low_rows = (low[2][0] - low[1][0]) / 100.0
assert lam_low < 0 and abs(lam_low_rows / lam_low - 1) < 0.03

T_hot = 1400.0
hot = run_rows(1.0, 4 * T_c / T_hot, lowering * q_e / (k_B * T_hot))
drop_cold = [r[1][0] - r[1][1] for r in cold]
drop_hot = [r[1][0] - r[1][1] for r in hot]
assert abs(drop_hot[1] / drop_hot[2] - 2) < 0.2
assert abs(drop_cold[2] - m) < 0.03
hot_exp = math.log((hot[2][0] - hot[1][0]) / (hot[1][0] - hot[0][0])) / math.log(4)
assert abs(hot_exp - 0.5) < 0.03

# ---------- physical numbers and neglected effects ----------
D0 = attempt * (a_nm * 1e-7) ** 2 * math.exp(-barrier / kT)   # cm2/s


def edge_um(constant, seconds):
    return constant * math.sqrt(D0 * seconds) * 1e4


K = 0.5 * math.log(1 + math.sqrt(2)) * T_c / T      # Ising coupling, same T/Tc
m_exact = (1 - math.sinh(2 * K) ** -4) ** 0.125
lam_exact = edge_constant((1 + m_exact) / 2, (1 - m_exact) / 2, 1.0, diff, diff)
E_des, E_step, terrace_nm, E_attach = 3.0, 0.10, 50.0, 0.20
stay = math.exp(E_des / kT) / attempt
step_factor = 1 / (1 + a_nm / terrace_nm * (math.exp(E_step / kT) - 1))
attach_nm = a_nm * math.exp(E_attach / kT)
tension = 2 * K + math.log(math.tanh(K))            # line tension * a / kT
rough_nm = math.sqrt(a_nm * 1e5 / (12 * tension))   # edge 100 um long

show("Critical temperature", T_c, "K", ".0f")
show("Temperature", T, "K", ".0f")
show("Row spacing", a_nm, "nm", ".2f")
show("Attempt rate", attempt, "1/s", ".1e")
show("Hop barrier, bare surface", barrier, "eV", ".2f")
show("Barrier lowering in full layer", lowering, "eV", ".2f")
show("Thermal energy kT", kT, "eV", ".5f")
show("Attraction w", w)
show("Barrier parameter g", g)
show("Dense binodal coverage", th_d)
show("Dilute binodal coverage", th_g)
show("Coverage jump", m)
print(f"Spinodal coverages: {0.5 - spin:.4f} and {0.5 + spin:.4f}")
show("D0 at zero coverage", D0, "cm2/s", ".3e")
show("D/D0 at dilute binodal", diff(th_g))
show("D/D0 at half coverage", diff(0.5))
show("D/D0 at dense binodal", diff(th_d))
show("D/D0 at full coverage", diff(1.0))
show("Scaled flux F into edge, dense side", f_d, "", ".5f")
show("Scaled flux F out of edge, dilute side", f_g, "", ".5f")
show("Edge constant lambda, similarity problem", lam, "", ".5f")
show("Edge constant lambda, row model", lam_rows, "", ".5f")
show("Time exponent of edge, row model", exponent)
for i in range(3):
    print(f"Row model t={TIMES[i + 1]:.0f} hop times: edge {s[i]:.2f} rows, "
          f"12-row drop {drop_cold[i]:.4f}, mu drop {mu_drop[i]:.5f} kT")
print(f"Row model limiting coverages: {limit[0]:.4f} and {limit[1]:.4f}")
show("Temperature of run above Tc", T_hot, "K", ".0f")
print("12-row drop above Tc, same times: "
      + ", ".join(f"{v:.4f}" for v in drop_hot))
show("Time exponent above Tc (half-coverage point)", hot_exp)
show("Initial coverage for edge at rest", th_still)
show("Less dense initial layer", th_low, "", ".2f")
show("Its lambda, similarity problem", lam_low, "", ".5f")
show("Its lambda, row model", lam_low_rows, "", ".5f")
show("Lambda with g reversed", lam_mirror, "", ".5f")
print(f"Constant-D check, lambda: {lam_erf:.6f} (erf), {lam_ode:.6f} (solver)")
for seconds in (1, 10, 100):
    show(f"Edge displacement after {seconds} s", edge_um(lam, seconds), "um", ".3f")
show("Exact square-lattice jump at same T/Tc", m_exact)
show("Lambda with exact binodal, same D(theta)", lam_exact, "", ".5f")
show("Edge after 100 s with exact binodal", edge_um(lam_exact, 100), "um", ".3f")
show("Assumed desorption energy, same at every coverage", E_des, "eV", ".1f")
show("Residence time before desorption", stay, "s", ".2e")
show("Fraction desorbed in 100 s", 100 * (1 - math.exp(-100 / stay)), "%", ".2f")
show("Assumed terrace width", terrace_nm, "nm", ".0f")
show("Assumed extra barrier at substrate step", E_step, "eV", ".2f")
show("Factor on D from substrate steps", step_factor)
show("Assumed extra attachment barrier", E_attach, "eV", ".2f")
show("Length equivalent to attachment barrier", attach_nm, "nm", ".2f")
show("Equilibrium thermal edge roughness, 100 um long edge", rough_nm, "nm", ".1f")
print("all good")
```

Output:

```
Critical temperature: 1100 K
Temperature: 900 K
Row spacing: 0.27 nm
Attempt rate: 1.0e+13 1/s
Hop barrier, bare surface: 0.80 eV
Barrier lowering in full layer: 0.15 eV
Thermal energy kT: 0.07756 eV
Attraction w: 4.8889
Barrier parameter g: 1.9341
Dense binodal coverage: 0.8415
Dilute binodal coverage: 0.1585
Coverage jump: 0.6831
Spinodal coverages: 0.2868 and 0.7132
D0 at zero coverage: 2.415e-07 cm2/s
D/D0 at dilute binodal: 0.4729
D/D0 at half coverage: -0.5845
D/D0 at dense binodal: 1.7724
D/D0 at full coverage: 6.9177
Scaled flux F into edge, dense side: 0.15079
Scaled flux F out of edge, dilute side: 0.08370
Edge constant lambda, similarity problem: 0.19643
Edge constant lambda, row model: 0.19627
Time exponent of edge, row model: 0.5000
Row model t=2500 hop times: edge 9.76 rows, 12-row drop 0.7083, mu drop 0.07398 kT
Row model t=10000 hop times: edge 19.57 rows, 12-row drop 0.6959, mu drop 0.03619 kT
Row model t=40000 hop times: edge 39.20 rows, 12-row drop 0.6893, mu drop 0.01789 kT
Row model limiting coverages: 0.8414 and 0.1586
Temperature of run above Tc: 1400 K
12-row drop above Tc, same times: 0.1374, 0.0702, 0.0353
Time exponent above Tc (half-coverage point): 0.4999
Initial coverage for edge at rest: 0.9242
Less dense initial layer: 0.86
Its lambda, similarity problem: -0.14739
Its lambda, row model: -0.14754
Lambda with g reversed: -0.07468
Constant-D check, lambda: 0.152318 (erf), 0.152318 (solver)
Edge displacement after 1 s: 0.965 um
Edge displacement after 10 s: 3.053 um
Edge displacement after 100 s: 9.653 um
Exact square-lattice jump at same T/Tc: 0.9472
Lambda with exact binodal, same D(theta): 0.04580
Edge after 100 s with exact binodal: 2.251 um
Assumed desorption energy, same at every coverage: 3.0 eV
Residence time before desorption: 6.30e+03 s
Fraction desorbed in 100 s: 1.58 %
Assumed terrace width: 50 nm
Assumed extra barrier at substrate step: 0.10 eV
Factor on D from substrate steps: 0.9860
Assumed extra attachment barrier: 0.20 eV
Length equivalent to attachment barrier: 3.56 nm
Equilibrium thermal edge roughness, 100 um long edge: 78.2 nm
all good
```
